# Electronic Energy Loss Omitted by an Impact-Parameter Cutoff in Ion Transport: test program

```python
# Result under test: the local electronic loss
#   Q(p) = c^2/(2 pi a^2) * S_e * exp(-c p/a),  c = 0.3,
# truncated at impact parameter pmax, omits the fraction (1+x) exp(-x)
# of the electronic stopping cross-section S_e, with x = c pmax/a.
# a: screening length; N: atomic density; R0: distance of closest approach;
# b: Coulomb collision diameter Z1 Z2 e^2/(centre-of-mass energy).
# Functions of "reduced" quantities use a as the unit of length.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

C = 0.3
WEIGHTS = np.array([0.35, 0.55, 0.10])
RATES = np.array([0.3, 1.2, 6.0])


def omitted(x):
    return (1 + x) * np.exp(-x)


def moliere(r):
    return sum(w * np.exp(-k * r) for w, k in zip(WEIGHTS, RATES))


def unscreened(r):
    return np.ones_like(r)


def closest_approach(p, b, screening=moliere):
    low = p.copy()
    high = (b + np.sqrt(b * b + 4 * p * p)) / 2
    for _ in range(80):
        mid = (low + high) / 2
        inside = mid**2 - mid * b * screening(mid / 1.0) < p**2
        low = np.where(inside, mid, low)
        high = np.where(inside, high, mid)
    return (low + high) / 2


def gauss(n, lower, upper):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    half = (upper - lower) / 2
    return lower + half * (nodes + 1), half * weights


ANGLE_NODES, ANGLE_WEIGHTS = gauss(64, 0.0, np.pi / 2)


def deflection(p, b, screening=moliere):
    r0 = closest_approach(p, b, screening)[:, None]
    u = np.cos(ANGLE_NODES)[None, :]
    g = 1 - b * screening(r0 / u) * u / r0 - (p[:, None] * u / r0)**2
    integral = (np.sin(ANGLE_NODES) / np.sqrt(g)) @ ANGLE_WEIGHTS
    return np.pi - 2 * p / r0[:, 0] * integral


# ---- the tail integral: symbolic and numerical
y, xs = sp.symbols("y x", positive=True)
tail = sp.integrate(y * sp.exp(-y), (y, xs, sp.oo))
assert sp.simplify(tail - (1 + xs) * sp.exp(-xs)) == 0

# ---- example: nitrogen into iron
Z1, Z2 = 7, 26
M1, M2 = 14.003, 55.845                  # u
energy = 50e3                            # eV
lattice = 0.287                          # nm, rough value for bcc iron
expansion, heating = 12e-6, 300.0        # 1/K (rough), K
bohr = const.physical_constants["Bohr radius"][0] * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
density = 2 / lattice**3
tf = (9 * np.pi**2 / 128)**(1 / 3) * bohr
a = tf / (Z1**0.5 + Z2**0.5)**(2 / 3)
a_lindhard = tf / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
a_universal = tf / (Z1**0.23 + Z2**0.23)
flight = density**(-1 / 3)
pmax = flight / np.sqrt(np.pi)
x = C * pmax / a
f = omitted(x)


def speed(e_ion):                        # in units of the Bohr velocity
    v = np.sqrt(2 * e_ion * const.e / (M1 * const.atomic_mass))
    return v / (const.alpha * const.c)


def electronic(e_ion):                   # Lindhard-Scharff, eV nm^2
    return (8 * np.pi * coulomb * bohr * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed(e_ion))


se = electronic(energy)


def kernel(p):                           # Q/S_e in 1/nm^2
    return C**2 / (2 * np.pi * a**2) * np.exp(-C * p / a)


def ring(p):
    return 2 * np.pi * p * kernel(p)


whole = quad(ring, 0, 60 * a / C, epsabs=1e-12, limit=200)[0]
assert abs(whole - 1) < 1e-8
for cutoff in (0.3 * pmax, pmax, 2 * pmax):
    part = quad(ring, cutoff, 60 * a / C, epsabs=1e-12, limit=200)[0]
    assert abs(part - omitted(C * cutoff / a)) < 1e-8

# ---- atoms scattered at random around a straight ion path
rng = np.random.default_rng(12345)
half_width = 15 * a / C
area = (2 * half_width)**2
xy = rng.uniform(-half_width, half_width, (2, 3000000))
dist = np.hypot(xy[0], xy[1])
loss = area * kernel(dist)
far_loss = np.where(dist > pmax, loss, 0.0)
error_all = loss.std() / np.sqrt(loss.size)
error_far = far_loss.std() / np.sqrt(loss.size)
random_far = far_loss.mean()
assert abs(loss.mean() - 1) < 5 * error_all
assert abs(random_far - f) < 5 * error_far and error_far < 0.01
del xy, dist, loss, far_loss

# ---- one collision partner per free flight, as in a transport code
p_hit = pmax * np.sqrt(rng.random(1000000))
per_flight = kernel(p_hit) / (flight * density)
error_flight = per_flight.std() / 1000.0
flight_kept = per_flight.mean()
assert abs(flight_kept - (1 - f)) < 5 * error_flight

# ---- cutoff needed for a chosen omission
target = 0.01
x_target = float((-1 - lambertw(-target / np.e, -1)).real)
x_root = brentq(lambda z: quad(lambda q: q * np.exp(-q), z, 60)[0]
                - target, 1, 20)
assert abs(x_target - x_root) < 1e-6
p_target = x_target * a / C
rate_factor = (p_target / pmax)**2


# ---- true closest approach instead of impact parameter
def diameter(e_ion):                     # b in units of a
    return Z1 * Z2 * coulomb * (M1 + M2) / (M2 * e_ion) / a


def true_r0_share(e_ion, p_low=1e-4):
    s, w = gauss(200, np.log(p_low), np.log(80.0))
    p = np.exp(s)
    r0 = closest_approach(p, diameter(e_ion))
    return np.sum(w * p**2 * C**2 * np.exp(-C * r0))


def true_r0_by_parts(e_ion):
    b = diameter(e_ion)
    r_min = brentq(lambda r: r - b * moliere(r), 1e-9, b)
    val = quad(lambda r: (r * r - r * b * moliere(r)) * np.exp(-C * r),
               r_min, 200, epsabs=1e-10, limit=300)[0]
    return C**3 / 2 * val


r0_total, r0_far = {}, {}
for e_ion in (50e3, 1e3):
    r0_total[e_ion] = true_r0_share(e_ion)
    r0_far[e_ion] = true_r0_share(e_ion, pmax / a)
    assert abs(r0_total[e_ion] - true_r0_by_parts(e_ion)) < 1e-5
assert r0_total[1e3] < r0_total[50e3] < 1
assert abs(r0_far[50e3] - f) < abs(r0_far[1e3] - f)

# ---- scattering angle: Rutherford formula and Newtonian trajectory
p_test = np.array([0.2, 0.7, 3.0])
ruth = 2 * np.arctan(0.55 / (2 * p_test))
assert np.max(np.abs(deflection(p_test, 0.55, unscreened) - ruth)) < 1e-6


def newton(t, state, b=0.55):
    pos, vel = state[:2], state[2:]
    r = np.hypot(*pos)
    slope = -np.sum(WEIGHTS * RATES * np.exp(-RATES * r))
    force = -(b / 2) * (slope / r - moliere(r) / r**2)
    return np.concatenate([vel, force * pos / r])


track = solve_ivp(newton, (0, 120), [-60, 0.7, 1, 0], method="DOP853",
                  rtol=1e-10, atol=1e-12)
assert track.success
theta_track = np.arctan2(track.y[3, -1], track.y[2, -1])
theta_quad = deflection(np.array([0.7]), 0.55)[0]
assert abs(theta_track - theta_quad) < 1e-5


# ---- nuclear stopping and total path length
def nuclear(e_ion, p_low=1e-4):          # eV nm^2
    s, w = gauss(160, np.log(p_low), np.log(80.0))
    p = np.exp(s)
    theta = deflection(p, diameter(e_ion))
    transfer = 4 * M1 * M2 / (M1 + M2)**2 * e_ion * np.sin(theta / 2)**2
    return a**2 * np.sum(w * 2 * np.pi * p**2 * transfer)


sn = nuclear(energy)
sn_far = nuclear(energy, pmax / a) / sn
stop_energy = 100.0                      # eV


def path_lengths(n):
    s, w = gauss(n, np.log(stop_energy), np.log(energy))
    e = np.exp(s)
    s_nuc = np.array([nuclear(value) for value in e])
    s_el = electronic(e)
    full = np.sum(w * e / (density * (s_nuc + s_el)))
    cut = np.sum(w * e / (density * (s_nuc + (1 - f) * s_el)))
    return full, cut


path_full, path_cut = path_lengths(28)
path_check = path_lengths(18)
assert abs(path_check[0] / path_full - 1) < 1e-4
assert abs(path_check[1] / path_cut - 1) < 1e-4
assert path_cut > path_full

# ---- crystal order: atomic strings along <100> of a bcc crystal
side = lattice / np.sqrt(2)
index = np.arange(-7, 8) * side
sx, sy = [m.ravel() for m in np.meshgrid(index, index)]


def string_loss(px, py, cutoff=np.inf):  # relative to random target
    d = np.hypot(np.subtract.outer(px, sx), np.subtract.outer(py, sy))
    terms = np.where(d < cutoff, kernel(d), 0.0)
    return terms.sum(axis=-1) / (lattice * density)


grid = (np.arange(80) + 0.5) / 80 * side
gx, gy = [m.ravel() for m in np.meshgrid(grid, grid)]
cell_average = string_loss(gx, gy).mean()
assert abs(cell_average - 1) < 1e-3
centre = float(string_loss(side / 2, side / 2))
centre_cut = float(string_loss(side / 2, side / 2, pmax))
nearest = side / np.sqrt(2)
assert nearest > pmax and centre_cut == 0

# ---- other sensitivities
f_lindhard = omitted(C * pmax / a_lindhard)
f_universal = omitted(C * pmax / a_universal)
f_hot = omitted(x * (1 + expansion * heating))
speed_ratio = speed(energy) / Z1**(2 / 3)
assert speed_ratio < 1

print(f"Ion N: Z1 = {Z1}, mass = {M1} u")
print(f"Target Fe: Z2 = {Z2}, mass = {M2} u")
print(f"Ion energy = {energy/1e3:.0f} keV")
print(f"Lattice parameter (rough) = {lattice:.3f} nm")
print(f"Atomic density N = {density:.2f} nm^-3")
print(f"Firsov screening length a = {a:.5f} nm")
print(f"Free flight N^(-1/3) = {flight:.4f} nm")
print(f"Cutoff pmax = {pmax:.4f} nm")
print(f"x = 0.3 pmax/a = {x:.4f}")
print(f"exp(-x) = {np.exp(-x):.5f}")
print(f"Omitted fraction f = {f:.4f}")
print(f"f from random atoms = {random_far:.4f} +- {error_far:.4f}")
print(f"1-f = {1-f:.4f}")
print(f"1-f from free flights = {flight_kept:.4f} +- {error_flight:.4f}")
print(f"S_e (Lindhard-Scharff) = {se:.3f} eV nm^2")
print(f"Electronic stopping N S_e = {density*se:.1f} eV/nm")
print(f"Retained stopping = {density*se*(1-f):.1f} eV/nm")
print(f"Omitted stopping = {density*se*f:.1f} eV/nm")
print(f"Q at p = 0: {se*kernel(0):.1f} eV")
print(f"Q at p = pmax: {se*kernel(pmax):.2f} eV")
print(f"Renormalising factor 1/(1-f) = {1/(1-f):.4f}")
print(f"x for f = {target:.2f}: {x_target:.4f}")
print(f"pmax for f = {target:.2f}: {p_target:.4f} nm")
print(f"Collision-rate factor for that pmax = {rate_factor:.2f}")
for e_ion in (50e3, 1e3):
    label = f"True R0, {e_ion/1e3:.0f} keV"
    print(f"{label}: total/S_e = {r0_total[e_ion]:.4f}")
    print(f"{label}: part beyond pmax/S_e = {r0_far[e_ion]:.4f}")
    print(f"{label}: omitted share of own total = "
          f"{r0_far[e_ion]/r0_total[e_ion]:.4f}")
print(f"Lindhard a = {a_lindhard:.5f} nm, f = {f_lindhard:.4f}")
print(f"Universal a = {a_universal:.5f} nm, f = {f_universal:.4f}")
print(f"Nuclear stopping N S_n = {density*sn:.1f} eV/nm")
print(f"Nuclear fraction beyond pmax = {sn_far:.2e}")
print(f"Path length ends at = {stop_energy:.0f} eV")
print(f"Path length, full S_e = {path_full:.1f} nm")
print(f"Path length, truncated S_e = {path_cut:.1f} nm")
print(f"Path length increase = {100*(path_cut/path_full-1):.1f} %")
print(f"Ion speed/Bohr speed = {speed(energy):.3f}")
print(f"Ion speed/Thomas-Fermi speed = {speed_ratio:.3f}")
print(f"Thermal expansion (rough) = {expansion:.1e} per K")
print(f"f for a target {heating:.0f} K hotter = {f_hot:.4f}")
print(f"<100> channel: nearest string = {nearest:.4f} nm")
print(f"Channel centre loss/random loss = {centre:.3f}")
print(f"Same with cutoff pmax = {centre_cut:.3f}")
print(f"Cell average of loss/random loss = {cell_average:.4f}")
print("finished without a failed check")
```

Printed output:

```
Ion N: Z1 = 7, mass = 14.003 u
Target Fe: Z2 = 26, mass = 55.845 u
Ion energy = 50 keV
Lattice parameter (rough) = 0.287 nm
Atomic density N = 84.60 nm^-3
Firsov screening length a = 0.01197 nm
Free flight N^(-1/3) = 0.2278 nm
Cutoff pmax = 0.1285 nm
x = 0.3 pmax/a = 3.2214
exp(-x) = 0.03990
Omitted fraction f = 0.1684
f from random atoms = 0.1681 +- 0.0004
1-f = 0.8316
1-f from free flights = 0.8317 +- 0.0008
S_e (Lindhard-Scharff) = 4.171 eV nm^2
Electronic stopping N S_e = 352.9 eV/nm
Retained stopping = 293.4 eV/nm
Omitted stopping = 59.4 eV/nm
Q at p = 0: 417.1 eV
Q at p = pmax: 16.64 eV
Renormalising factor 1/(1-f) = 1.2025
x for f = 0.01: 6.6384
pmax for f = 0.01: 0.2648 nm
Collision-rate factor for that pmax = 4.25
True R0, 50 keV: total/S_e = 0.9911
True R0, 50 keV: part beyond pmax/S_e = 0.1683
True R0, 50 keV: omitted share of own total = 0.1699
True R0, 1 keV: total/S_e = 0.7709
True R0, 1 keV: part beyond pmax/S_e = 0.1644
True R0, 1 keV: omitted share of own total = 0.2132
Lindhard a = 0.01329 nm, f = 0.2143
Universal a = 0.01273 nm, f = 0.1949
Nuclear stopping N S_n = 180.3 eV/nm
Nuclear fraction beyond pmax = 1.86e-04
Path length ends at = 100 eV
Path length, full S_e = 113.3 nm
Path length, truncated S_e = 123.4 nm
Path length increase = 8.8 %
Ion speed/Bohr speed = 0.379
Ion speed/Thomas-Fermi speed = 0.104
Thermal expansion (rough) = 1.2e-05 per K
f for a target 300 K hotter = 0.1669
<100> channel: nearest string = 0.1435 nm
Channel centre loss/random loss = 0.463
Same with cutoff pmax = 0.000
Cell average of loss/random loss = 1.0000
finished without a failed check
```
